# Choosing a direct grid Poisson solver: the Kronecker-sum Laplacian

## What symmetry fixes

A second-order differential operator with constant coefficients and no lower-order terms has the form \(\sum_{ab}g_{ab}\,\partial_a\partial_b\). If it is unchanged by every rotation, the symmetric matrix \(g\) must be a multiple of the identity. The Laplacian therefore has no mixed derivatives in Cartesian axes: it is a sum of three terms, each acting on one coordinate.

On a grid aligned with these axes, each term acts on one index. Translation symmetry makes its weights depend only on the displacement between points, and reflection symmetry makes them equal on both sides. The dimension of the operator, inverse length squared, leaves pure numbers \(c_k\) divided by the squared spacing:

\[
(D_a)_{ii'}=\frac{c_{|i-i'|}}{h_a^2},\qquad c_k=0\ \text{for}\ k>p .
\]

Here \(h_a\) is the spacing along axis \(a\) and \(p\) is the half-width of the stencil. With \(N=n_xn_yn_z\) interior points, numbered so that \(z\) runs fastest, the grid Laplacian is the Kronecker sum

\[
L=D_x\otimes I\otimes I+I\otimes D_y\otimes I+I\otimes I\otimes D_z .
\]

This form allows a direct Poisson solver built from the three small matrices alone. Four choices are then open: whether to use that solver, the stencil order, the spacing and the treatment of the boundary. The analysis below shows what each choice controls. Atomic units are used, and values outside the interior are zero until stated otherwise.

## The stencil order

Expand \(f(x+kh)\) in powers of \(h\). Odd powers cancel between \(k\) and \(-k\). For the stencil to return \(f''\) with no error through order \(h^{2p-2}\), the weights must satisfy

\[
c_0+2\sum_{k=1}^{p}c_k=0,\qquad
\sum_{k=1}^{p}c_kk^{2m}=\delta_{m1},\quad m=1,\dots,p .
\]

Put \(w_k=k^2c_k\). The second set says that \(\sum_kw_kq(k^2)=q(0)\) for every polynomial \(q\) of degree at most \(p-1\). The \(w_k\) are thus the Lagrange weights that extrapolate from the nodes \(k^2\) to zero:

\[
w_k=\prod_{j\ne k}\frac{j^2}{j^2-k^2}.
\]

The numerator is \((p!)^2/k^2\). In the denominator,

\[
\prod_{j\ne k}(j-k)=(-1)^{k-1}(k-1)!\,(p-k)!,\qquad
\prod_{j\ne k}(j+k)=\frac{(p+k)!}{2k\,k!}.
\]

Their product is \((-1)^{k-1}(p-k)!(p+k)!/(2k^2)\), so

\[
c_k=\frac{w_k}{k^2}=\frac{2(-1)^{k+1}(p!)^2}{k^2(p-k)!\,(p+k)!}.
\]

For \(c_0\), let \(\Pi(t)=\prod_{j=1}^p(1-t/j^2)\), which vanishes at every node. The polynomial \(q=(1-\Pi)/t\) has degree \(p-1\), equals \(1/k^2\) at the nodes, and has \(q(0)=\sum_j1/j^2\). Hence \(\sum_kc_k=\sum_j1/j^2\) and \(c_0=-2\sum_{j=1}^p1/j^2\).

The same device gives the error. The polynomial \(q=t^p-(-1)^p(p!)^2\Pi(t)\) has no \(t^p\) term, equals \(k^{2p}\) at the nodes, and has \(q(0)=(-1)^{p+1}(p!)^2\). The first uncancelled Taylor term is therefore

\[
D f-f''=(-1)^{p+1}\frac{2(p!)^2}{(2p+2)!}\,h^{2p}f^{(2p+2)}+\dots
\]

The order is \(2p\), provided that every value the stencil reads is a sample of one smooth function.

## Why the inverse exists

Acting on a wave \(e^{ik\theta}\), with \(\theta\) the phase advance per point, the stencil gives \(-\sigma_p(\theta)/h^2\), where \(\sigma_p=-c_0-2\sum_kc_k\cos k\theta\). Its sign becomes visible in the variable \(y=4\sin^2(\theta/2)=2-2\cos\theta\).

Write \(\theta^2=\sum_{m\ge1}a_my^m\). Since \((dy/d\theta)^2=y(4-y)\) and \(d^2y/d\theta^2=2-y\), differentiating \(g(y)=\theta^2\) twice with respect to \(\theta\) gives

\[
2=y(4-y)g''+(2-y)g' .
\]

The constant term yields \(a_1=1\). The coefficient of \(y^m\) yields \((2m+2)(2m+1)a_{m+1}=m^2a_m\), so \(a_m=2[(m-1)!]^2/(2m)!\).

Truncation at \(m=p\) leaves a cosine polynomial of degree \(p\) that agrees with \(\theta^2\) through \(\theta^{2p}\). The stencil obeys these same conditions, and they determine its weights uniquely. Therefore

\[
\sigma_p(\theta)=\sum_{m=1}^{p}\frac{2[(m-1)!]^2}{(2m)!}\left(4\sin^2\frac{\theta}{2}\right)^m .
\]

Every coefficient is positive. For a nonzero vector \(u\) on one axis, extended by zero and with Fourier sum \(\hat u(\theta)\),

\[
u^TDu=-\frac{1}{2\pi h^2}\int_{-\pi}^{\pi}\sigma_p(\theta)\,|\hat u(\theta)|^2\,d\theta<0 .
\]

Each \(D_a\) is negative definite, and so is \(L\). Because \(\sigma_p\) is largest at \(\theta=\pi\), the eigenvalues of \(-L\) lie below \(\sigma_p(\pi)\sum_ah_a^{-2}\).

## Applying and inverting with small matrices

Arrange the unknown vector as an array \(U_{ijk}\). By the definition of the Kronecker product,

\[
[(A\otimes B\otimes C)u]_{ijk}=\sum_{i'j'k'}A_{ii'}B_{jj'}C_{kk'}U_{i'j'k'} .
\]

Where a factor is the identity, its sum disappears. Hence

\[
(Lu)_{ijk}=\sum_{i'}(D_x)_{ii'}U_{i'jk}+\sum_{j'}(D_y)_{jj'}U_{ij'k}+\sum_{k'}(D_z)_{kk'}U_{ijk'} .
\]

The first term is an ordinary matrix product: \(U\) is viewed as an \(n_x\times n_yn_z\) matrix and multiplied by \(D_x\). The other terms are the same operation after a reordering of indices. A product along axis \(a\) makes \(N\) numbers with \(n_a\) multiplications each, so \(L\) costs \(N(n_x+n_y+n_z)\), or \(3n^4\) for a cube.

For the inverse, diagonalise the three symmetric matrices, \(D_a=Q_a\Lambda_aQ_a^T\) with \(Q_a^TQ_a=I\), and set \(Q=Q_x\otimes Q_y\otimes Q_z\). The index formula implies \((A\otimes B\otimes C)(A'\otimes B'\otimes C')=AA'\otimes BB'\otimes CC'\). Thus \(Q\) is orthogonal, and for the first term of \(L\)

\[
Q^T(D_x\otimes I\otimes I)Q=Q_x^TD_xQ_x\otimes I\otimes I=\Lambda_x\otimes I\otimes I .
\]

The other two terms follow in the same way. With \(\lambda_i,\mu_j,\nu_k\) the eigenvalues on the three axes, \(Q^TLQ\) is diagonal with entries \(\lambda_i+\mu_j+\nu_k\). To solve \((L-s)u=f\), with \(s\) a chosen shift:

1. Multiply \(f\) by \(Q_x^T\), \(Q_y^T\) and \(Q_z^T\), one axis at a time, to obtain \(\hat f_{ijk}\).
2. Divide: \(\hat u_{ijk}=\hat f_{ijk}/(\lambda_i+\mu_j+\nu_k-s)\).
3. Multiply \(\hat u\) by \(Q_x\), \(Q_y\) and \(Q_z\).

The six products take \(2N(n_x+n_y+n_z)\) multiplications, and step 2 takes \(N\) divisions. For a cube,

\[
\text{cost of one solve}=6n^4\ \text{multiplications}+n^3\ \text{divisions}.
\]

The diagonalisations cost \(O(n^3)\) and are done once per grid. The \(n^4\) law is for one right-hand side; writing out the inverse itself would mean \(n^6\) entries. Counting the operations as they are carried out gives 1536 multiplications for \(n=4\) and 24576 for \(n=8\), which are \(6\cdot4^4\) and \(6\cdot8^4\).

A case small enough for hand work has two points per axis, \(h=1\) and \(p=1\). Then \(D\) has diagonal \(-2\) and off-diagonal 1. Its eigenvectors \((1,1)/\sqrt2\) and \((1,-1)/\sqrt2\) have eigenvalues \(-1\) and \(-3\). A unit source at one corner has squared amplitude \(1/8\) in each of the eight product vectors. The eigenvalue sums are \(-3,-5,-7,-9\), occurring 1, 3, 3 and 1 times, so the response at the source is

\[
-\frac18\left(\frac13+\frac35+\frac37+\frac19\right)=-0.1841 .
\]

At the opposite corner each antisymmetric factor changes the sign, which gives

\[
-\frac18\left(\frac13-\frac35+\frac37-\frac19\right)=-0.0063 .
\]

## When the direct solver applies

**Shifts.** For a screened Poisson equation, \((\nabla^2-\kappa^2)u=f\), the shift \(s=\kappa^2\) is positive while all eigenvalues of \(L\) are negative, so no denominator vanishes. For \((-\tfrac12L-E)u=g\), multiplication by \(-2\) gives \(s=-2E\). A positive energy \(E\) makes \(s\) negative, and it may then meet an eigenvalue of the box. Since \(Q\) is orthogonal, errors in \(f\) are amplified by at most \(1/\min|\lambda_i+\mu_j+\nu_k-s|\), which diverges there.

**Potentials.** A potential \(a(x)+b(y)+c(z)\) can be added to the diagonals of the three \(D_a\), and the steps of the algorithm are unchanged. The eigenvalue sums need no longer be negative, however, so one must check that no denominator vanishes, even at \(s=0\). A general \(V(x,y,z)\) cannot be absorbed, because the diagonal of a Kronecker sum is itself a sum of three one-axis functions. For \(V=xyz\) on a small symmetric grid, the off-diagonal part carries a share 1.000 of the norm of \(Q^TVQ\). Parity explains this value: if the one-axis eigenvalues are distinct, each eigenvector is even or odd, the mean of \(x\) in it is zero, and every diagonal element vanishes.

With such a potential the solver can still serve inside an iteration. Write \((L-s-V)u=f\) as \(u=(L-s)^{-1}(f+Vu)\). Repeated substitution converges if \(\max|V|<\min|\lambda_i+\mu_j+\nu_k-s|\), since each step then shrinks the error. This condition is sufficient, and it is demanding in a large box, where the smallest denominator at \(s=0\) is small.

**Grid shape.** The grid must fill a rectangular box. The spacings and point numbers may differ between axes. On skew axes the Laplacian acquires mixed derivatives, and the form derived here is lost.

## Boundary values

An electrostatic potential does not vanish at the wall of a typical box. A stencil of half-width \(p\) reads \(p\) layers beyond each face of the interior, the first of them being the wall itself. If those values are known, let \(b\) be the stencil acting on them alone, with the interior set to zero. The equation for the interior unknowns is then

\[
Lu=f-b .
\]

Points beyond edges and corners do not enter, because each term of \(L\) moves along one axis.

For an isolated charge density \(\rho\), taken positive for electrons here, the outside values follow from the multipole expansion of \(1/|\mathbf r-\mathbf r'|\). If \(\rho\) is symmetric about the \(z\) axis and under inversion,

\[
v(\mathbf r)=\sum_{l=0,2,4,\dots}\frac{M_l\,P_l(\cos\vartheta)}{r^{l+1}},\qquad
M_l=\int\rho\,r^lP_l(\cos\vartheta)\,d^3r ,
\]

where \(\vartheta\) is the angle to the \(z\) axis and the charge is assumed to lie closer to the centre than the point \(\mathbf r\).

Setting the outside values to zero instead approximates a different problem, that of a charge in a grounded box. With \(p=1\) the stencil reads only the wall, where zero is the correct value, and the usual discretisation error remains. With \(p>1\) there is a further error, because a grounded potential does not continue smoothly as zero beyond the wall. The change caused by grounding the box can be bracketed. The difference \(w\) between the free and the grounded potential obeys Laplace's equation inside and equals the free potential on the wall, so it lies between the smallest and largest wall values. The Hartree energy \(E_H=\tfrac12\int\rho v\,d^3r\) is lowered by \(\tfrac12\int\rho w\,d^3r\).

Zero outside values suit an orbital that has decayed before it reaches the wall. If a function reaches zero at the wall with a finite slope, zeros beyond it do not continue the function smoothly, and for \(p>1\), where the stencil reads past the wall, the order \(2p\) is no longer assured.

## The spacing

In free space the grid replaces \(k^2\) by \(K_h=\sum_a\sigma_p(k_ah)/h^2\). The terms dropped from the series for \(\theta^2\) are positive, so \(K_h<k^2\). To leading order the relative deficit is at most \(a_{p+1}(kh)^{2p}\). The Hartree energy is an integral of \(|\rho(\mathbf k)|^2/k^2\) with a positive prefactor, so this part of the grid error raises the energy.

The bound gives a rule for \(h\). If the largest important wave number is \(k\), the leading-order bound equals \(10^{-3}\) at \(kh\approx0.11\) for \(p=1\), where \(a_2=1/12\), and at \(kh\approx1.15\) for \(p=4\), where \(a_5=3.2\times10^{-4}\). At the latter value the exact deficit \(1-\sigma_4(\theta)/\theta^2\) of a wave along an axis is \(7\times10^{-4}\), so the rule errs on the safe side there. The direct solve costs the same for both stencils on a given grid, because its \(Q_a\) are dense in any case. Raising the order is therefore cheap, while halving \(h\) in a fixed box multiplies the cost by about 16.

## Worked example: the Hartree potential of H2

The density is that of H2 at a bond length of 1.4 bohr in restricted Hartree–Fock theory with the STO-3G basis. With one basis function \(\chi\) on each atom, symmetry fixes the occupied orbital as \((\chi_A+\chi_B)/\sqrt{2+2S}\), where the overlap is \(S=0.6593\). Two electrons in it give

\[
\rho=\frac{(\chi_A+\chi_B)^2}{1+S}.
\]

The basis is minimal and electron correlation is absent, so the numbers do not describe the real molecule closely. For this density, however, analytic Gaussian integrals give \(E_H=1.349188\) hartree (36.713 eV), a reference for the solver.

The box has half-widths 8.0, 8.0 and 8.8 bohr, and \(p=4\). At \(h=0.2\) bohr there are \(79\times79\times87=542967\) unknowns. The equation is \(\nabla^2v=-4\pi\rho\), with outside values from \(l=0,2,4\). The moments are \(M_0=2\), \(M_2=0.667\) and \(M_4=0.306\) in atomic units. At 8 bohr the monopole gives \(2/8=0.25\) hartree per unit charge; the next two terms are at most \(0.667/8^3=1.3\times10^{-3}\) and \(0.306/8^5=9\times10^{-6}\).

**Accuracy.** The errors against the analytic integrals are:

| \(h\) (bohr) | error of \(E_H\) (hartree) | error of \(v\) at midpoint (hartree per unit charge) |
|---|---|---|
| 0.4 | \(8.4\times10^{-5}\) | \(9.8\times10^{-4}\) |
| 0.2 | \(2.3\times10^{-7}\) | \(1.3\times10^{-5}\) |

Both energy errors are positive. The free-space argument gives this sign for the stencil part of the error, but it does not fix the sign of the part that comes from sampling the density. Their ratio corresponds to an apparent order of 8.5 instead of 8. This ratio does not measure the stencil alone, because the coarse grid also samples the density imperfectly: it holds 2.000015 electrons. If the whole density were scaled by that factor, the quadratic energy would rise by \(2\times7.5\times10^{-6}\times1.349=2.0\times10^{-5}\) hartree. That is about a quarter of the coarse error, but it is not an estimate of the whole sampling error: short waves can be misrepresented on the grid without changing the total charge. The stencil and sampling errors were not separated.

The midpoint potential improves by a factor of about 78, an apparent order of 6.3. The potential is linear in \(\rho(\mathbf k)\) and the energy is quadratic, so short waves weigh more in the potential. The cause of the lower apparent order was not tested. In practice, a converged energy does not certify the potential at a point to the same accuracy.

**Boundary.** With zero outside values, the fine grid gives 1.1363 hartree, an error of \(-0.2129\) hartree. The monopole wall values run from 0.25 at the nearest face centre to \(2/\sqrt{8^2+8^2+8.8^2}=0.14\) at a corner. For two electrons, \(\tfrac12\int\rho w\,d^3r\) must lie between about 0.14 and 0.25 hartree, as found. This error is almost a million times the fine-grid error with multipole values, and refining the grid cannot remove it.

**Cost.** One solve takes

\[
2\times542967\times(79+79+87)=2.66\times10^{8}
\]

multiplications. Multiplying by a stored inverse would take \(N^2=2.9\times10^{11}\) and 2.4 TB of memory; the three \(Q_a\) occupy 160 kB.

Applying \(L\) by dense products takes \(1.33\times10^8\) multiplications, whereas a sparse sweep with \(2p+1\) weights per axis takes \(3(2p+1)N=1.47\times10^7\). The sweep thus needs about nine times fewer multiplications to apply \(L\). Running time also depends on memory traffic and on the matrix library, so the count alone does not decide which is faster. In multiplications, one direct solve equals 18 sweeps.

**Conditioning.** The eigenvalues of \(-L\) run from 0.1095 to 487.3 bohr⁻², below the bound of 487.6, a ratio of 4450. The direct solver's operation count does not depend on this ratio. Its solution satisfies the grid equation with a largest residual of \(8\times10^{-13}\) atomic units, checked by a separate sparse sweep. That residual measures the linear algebra; the errors in the table measure the discretisation.

## Making the choice

- The direct solver is available for a rectangular box and a separable operator; its \(O(n^3)\) setup is of lower order than one solve. As a first estimate, compare its \(2(n_x+n_y+n_z)\) multiplications per point with \(3(2p+1)\) per sweep times the sweeps an iterative solver needs.
- Settle the outside values first. For a density with net charge, zero outside values leave an energy error that falls only as the inverse of the box size, so a small change between two similar boxes does not show that the error is small. Use multipole values instead, and then check that enlarging the box at fixed spacing changes the quantity of interest by less than the target error.
- Raise the stencil order before refining the spacing, as long as the density itself is well sampled; in a box that holds all the charge, a wrong electron count on the grid reveals poor sampling, but a correct count does not prove good sampling.
- Converge the quantity that will be used, at two spacings or more. A small residual does not replace this comparison.

The numerical output below gives the values to more digits.

## Numbers as computed

```
HAND EXAMPLE (2x2x2 points, h = 1, p = 1)
one-axis eigenvalues: [-3. -1.]
response at source corner: -0.184127
response at opposite corner: -0.006349
SMALL TEST GRID 4x5x6, p = 4
largest solver difference from dense solve (shift 1.3): 2.6e-16
off-diagonal share of potential xyz in eigenvectors: 1.000
COUNTED OPERATIONS OF ONE SOLVE (multiplications, divisions)
n = 4: (1536, 64)   n = 8: (24576, 512)
ratio of multiplications n=8 to n=4: 16.0
H2 EXAMPLE, RHF/STO-3G density
bond length: 1.4 bohr; orbital overlap S: 0.659318
stencil weights c0..c4 (h = 1): [-2.847222e+00  1.600000e+00 -2.000000e-01  2.539700e-02 -1.786000e-03]
box half-widths (bohr): (8.0, 8.0, 8.8)
coarse grid: h = 0.4 bohr, points per axis [39, 39, 43]
  electrons on grid: 2.00001502
  Hartree energy: 1.34927198 hartree
  error against analytic integrals: 8.38e-05 hartree
  midpoint potential: 1.9653900 hartree per unit charge
  largest residual of the stencil equation: 9.6e-14 a.u.
fine grid: h = 0.2 bohr, points per axis [79, 79, 87]
  electrons on grid: 2.00000000
  Hartree energy: 1.34918839 hartree
  error against analytic integrals: 2.25e-07 hartree
  midpoint potential: 1.9644244 hartree per unit charge
  largest residual of the stencil equation: 7.7e-13 a.u.
analytic Hartree energy: 1.34918817 hartree
analytic Hartree energy: 36.7133 eV
analytic midpoint potential: 1.9644119 hartree per unit charge
apparent order log2(error ratio): 8.54
moment l=2: 0.66706 e bohr^2
moment l=4: 0.30570 e bohr^4
fine grid, zero outside values: 1.136256 hartree
  its error: -0.212932 hartree
smallest eigenvalue of -L, fine: 0.109511 bohr^-2
largest eigenvalue of -L, fine: 487.331 bohr^-2
symbol bound on it: 487.619 bohr^-2
condition number: 4450.1
fine grid unknowns N: 542967
multiplications, one fast solve: 2.6605e+08
multiplications, L by dense products: 1.3303e+08
multiplications, L by sparse sweep 3(2p+1)N: 1.4660e+07
multiplications, stored dense inverse N^2: 2.9481e+11
memory of stored dense inverse: 2.359 TB
memory of the three Q matrices: 160.4 kB
```
